# Noise-averaging volume of a hemispherical contact with uncorrelated resistivity noise: test program

```python
# Result under test: spatially uncorrelated resistivity noise outside a
# hemispherical contact of radius a, carrying a radial mean current, obeys
#     S_R / R^2 = s / V_eff,    V_eff = 10 pi a^3,
# where s is the strength of relative local resistivity noise
# (volume per frequency), R is one-sided spreading resistance, and
# V_eff = (integral J^2 dV)^2 / integral J^4 dV.
# The program also tests a finite return radius b and sizes neglected effects.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solveh_banded

pi = np.pi


def volume_by_quadrature(outer_radius):
    """Averaging volume in units of a^3, from its integral definition."""
    def current_density(r):
        return 1 / (2 * pi * r**2)
    second = quad(lambda r: current_density(r)**2 * 2 * pi * r**2,
                  1, outer_radius, epsabs=1e-13)[0]
    fourth = quad(lambda r: current_density(r)**4 * 2 * pi * r**2,
                  1, outer_radius, epsabs=1e-13)[0]
    return second**2 / fourth


def volume_finite(outer_radius):
    x = 1 / outer_radius
    return 10 * pi * (1 - x)**2 / (1 - x**5)


volume_quad = volume_by_quadrature(np.inf)
assert abs(volume_quad / (10 * pi) - 1) < 1e-7
assert abs(volume_by_quadrature(10) / volume_finite(10) - 1) < 1e-7

# Conduction network: axisymmetric cells, with current free to bend.
n_radial, n_angle, return_ratio = 60, 6, 5.0
r_edges = np.geomspace(1, return_ratio, n_radial + 1)
theta_edges = np.linspace(0, pi / 2, n_angle + 1)
r_in, r_out = r_edges[:-1, None], r_edges[1:, None]
r_mid = np.sqrt(r_in * r_out)
solid_angle = 2 * pi * (np.cos(theta_edges[:-1])
                        - np.cos(theta_edges[1:]))[None, :]
cell_volume = solid_angle * (r_out**3 - r_in**3) / 3
face_area = pi * np.sin(theta_edges[1:-1])[None, :] * (r_out**2 - r_in**2)
half_arc = r_mid * (theta_edges[1] - theta_edges[0]) / 2


def network_resistance(resistivity):
    inner = resistivity * (1 / r_in - 1 / r_mid) / solid_angle
    outer = resistivity * (1 / r_mid - 1 / r_out) / solid_angle
    radial = 1 / (outer[:-1] + inner[1:])
    angular = face_area / (half_arc
                           * (resistivity[:, :-1] + resistivity[:, 1:]))
    diagonal = np.zeros_like(resistivity)
    diagonal[:-1] += radial
    diagonal[1:] += radial
    diagonal[:, :-1] += angular
    diagonal[:, 1:] += angular
    diagonal[0] += 1 / inner[0]
    diagonal[-1] += 1 / outer[-1]
    bands = np.zeros((n_angle + 1, resistivity.size))
    bands[0] = diagonal.ravel()
    side = np.zeros_like(resistivity)
    side[:, :-1] = -angular
    bands[1] = side.ravel()
    bands[n_angle, :-n_angle] = -radial.ravel()
    source = np.zeros_like(resistivity)
    source[0] = 1 / inner[0]
    potential = solveh_banded(bands, source.ravel(), lower=True)
    current = np.sum((1 - potential[:n_angle]) / inner[0])
    return 1 / current


uniform = np.ones((n_radial, n_angle))
resistance_uniform = network_resistance(uniform)
assert abs(resistance_uniform * 2 * pi / (1 - 1 / return_ratio) - 1) < 1e-9
sensitivity = np.zeros_like(uniform)
step = 1e-3
for index in np.ndindex(uniform.shape):
    higher, lower = uniform.copy(), uniform.copy()
    higher[index] += step
    lower[index] -= step
    sensitivity[index] = (network_resistance(higher)
                          - network_resistance(lower)) / (
                              2 * step * resistance_uniform)
volume_network = 1 / np.sum(sensitivity**2 / cell_volume)
# Averaging the rapidly varying weight inside cells costs about 0.1 percent.
assert abs(volume_network / volume_finite(return_ratio) - 1) < 3e-3


def nonlinear_part(size):
    changed = uniform.copy()
    changed[5, 2] += size
    linear = resistance_uniform * (1 + sensitivity[5, 2] * size)
    return network_resistance(changed) - linear


nonlinear_ratio = nonlinear_part(0.04) / nonlinear_part(0.02)
assert abs(nonlinear_ratio - 4) < 0.2

# Radii enclosing half of the noise and half of the resistance.
half_noise_radius = 2**0.2
half_resistance_radius = 2.0
noise_fraction = (quad(lambda r: r**-6, 1, half_noise_radius)[0]
                  / quad(lambda r: r**-6, 1, np.inf)[0])
resistance_fraction = (quad(lambda r: r**-2, 1, half_resistance_radius)[0]
                       / quad(lambda r: r**-2, 1, np.inf)[0])
assert abs(noise_fraction - 0.5) < 1e-7
assert abs(resistance_fraction - 0.5) < 1e-7

# Rough round inputs in the regime of a metallic TiN film, in SI units.
radius = 20e-9
resistivity = 1e-6
carrier_density = 5e28
hooge_parameter = 1e-3
temperature = 300.0
read_current = 50e-6
cell_voltage = 0.1
return_radius = 200e-9
low_frequency, high_frequency = 0.1, 10.0

spreading_resistance = resistivity / (2 * pi * radius)
effective_volume = 10 * pi * radius**3
carrier_number = carrier_density * effective_volume
relative_noise = hooge_parameter / carrier_number
rms_fraction = np.sqrt(relative_noise * np.log(high_frequency / low_frequency))
spreading_voltage = read_current * spreading_resistance
flicker_voltage_noise = relative_noise * spreading_voltage**2
thermal_voltage_noise = 4 * const.k * temperature * spreading_resistance
corner_frequency = flicker_voltage_noise / thermal_voltage_noise

# Finite return distance and ballistic contact resistance.
return_noise_factor = 10 * pi / volume_finite(return_radius / radius)
fermi_wavevector = (3 * pi**2 * carrier_density)**(1 / 3)
mean_free_path = const.hbar * fermi_wavevector / (
    carrier_density * const.e**2 * resistivity)
contact_area = 2 * pi * radius**2
ballistic_resistance = 4 * resistivity * mean_free_path / (3 * contact_area)
channel_number = fermi_wavevector**2 * contact_area / (4 * pi)
channel_resistance = const.h / (2 * const.e**2 * channel_number)
assert abs(ballistic_resistance / channel_resistance - 1) < 1e-8
ballistic_ratio = ballistic_resistance / spreading_resistance
ballistic_noise_factor = 1 / (1 + ballistic_ratio)**2

# Gaussian spatial correlation with the same integrated noise strength.
# Points are drawn in proportion to their contribution to local noise.
random = np.random.default_rng(731)
sample_count = 2_000_000
sample_r = (1 - random.random(sample_count))**(-0.2)
sample_cos = random.random(sample_count)
sample_x = sample_r * np.sqrt(1 - sample_cos**2)
sample_z = sample_r * sample_cos
displacement = random.standard_normal((3, sample_count))


def correlated_noise_factor(width):
    x = sample_x + width * displacement[0]
    y = width * displacement[1]
    z = sample_z + width * displacement[2]
    squared = x*x + y*y + z*z
    inside = (squared > 1) & (z > 0)
    ratio = np.where(inside, sample_r**4 / np.maximum(squared, 1)**2, 0)
    return np.mean(ratio)


small_width = 0.005
short_correlation = 1 - 35 * small_width / (6 * np.sqrt(2 * pi))
# Allowance covers Monte Carlo scatter and terms quadratic in width.
assert abs(correlated_noise_factor(small_width) - short_correlation) < 4e-4
correlation_factor = correlated_noise_factor(mean_free_path / radius)


# Equipotential flat disc in oblate spheroidal coordinates (xi, eta).
def disc_potential(r, z):
    distances = np.hypot(r - 1, z) + np.hypot(r + 1, z)
    return np.arcsin(2 / distances) / (2 * pi)


xi, eta = 0.6, 0.7
disc_r = np.sqrt((1 + xi**2) * (1 - eta**2))
disc_z = xi * eta
dx = 1e-5
gradient_r = (disc_potential(disc_r + dx, disc_z)
              - disc_potential(disc_r - dx, disc_z)) / (2 * dx)
gradient_z = (disc_potential(disc_r, disc_z + dx)
              - disc_potential(disc_r, disc_z - dx)) / (2 * dx)
disc_current = 1 / (2 * pi * np.sqrt((1 + xi**2) * (xi**2 + eta**2)))
assert abs(np.hypot(gradient_r, gradient_z) / disc_current - 1) < 1e-6

far_integral = dblquad(
    lambda x, y: 1 / ((1 + x*x)**2 * (x*x + y*y)),
    0, 1, lambda y: np.sqrt(1 - y*y), lambda y: np.inf,
    epsabs=1e-8, epsrel=1e-8)[0]


def disc_integral(edge_cutoff):
    lower = 0.5 * np.log(2 * edge_cutoff)
    near = dblquad(
        lambda angle, log_p: 1 / (1 + np.exp(2 * log_p)
                                  * np.cos(angle)**2)**2,
        lower, 0, 0, pi / 2, epsabs=1e-8, epsrel=1e-8)[0]
    return near + far_integral


log_growth = disc_integral(1e-6) - disc_integral(1e-4)
assert abs(log_growth / (pi / 4 * np.log(100)) - 1) < 1e-3
disc_volume = pi**3 / (2 * disc_integral(mean_free_path / radius))
disc_noise_factor = 10 * pi / disc_volume

# Heating, local fluctuation size, and weight in the whole cell.
lorenz_number = pi**2 / 3 * (const.k / const.e)**2
thermal_conductivity = lorenz_number * temperature / resistivity
cell_power = read_current * cell_voltage
temperature_rise = cell_power / (2 * pi * thermal_conductivity * radius)
local_rms = np.sqrt(hooge_parameter
                    * np.log(high_frequency / low_frequency)
                    / (carrier_density * mean_free_path**3))
cell_resistance = cell_voltage / read_current
cell_noise_weight = (spreading_resistance / cell_resistance)**2

print("TESTS")
print(f"V_eff/a^3 by quadrature: {volume_quad:.6f}")
print(f"10 pi: {10 * pi:.6f}")
print(f"Network return radius b/a: {return_ratio:.1f}")
print(f"Network V_eff/a^3: {volume_network:.4f}")
print(f"Formula V_eff/a^3 at this b: {volume_finite(return_ratio):.4f}")
print(f"Nonlinear error ratio on doubling change: {nonlinear_ratio:.3f}")
print("INPUTS (rough round TiN values)")
print(f"Contact radius: {radius * 1e9:.1f} nm")
print(f"Resistivity: {resistivity * 1e8:.1f} microohm cm")
print(f"Carrier density: {carrier_density * 1e-6:.2e} cm^-3")
print(f"Hooge parameter: {hooge_parameter:.1e}")
print(f"Temperature: {temperature:.1f} K")
print(f"Read current: {read_current * 1e6:.1f} microA")
print(f"Whole-cell voltage: {cell_voltage:.2f} V")
print(f"Noise band: {low_frequency:.1f} to {high_frequency:.1f} Hz")
print("RESULTS")
print(f"Spreading resistance: {spreading_resistance:.3f} ohm")
print(f"Effective volume: {effective_volume * 1e27:.4e} nm^3")
print(f"Effective volume: {effective_volume * 1e6:.4e} cm^3")
print(f"Carriers in effective volume: {carrier_number:.3e}")
print(f"S_R/R^2 at 1 Hz: {relative_noise:.3e} Hz^-1")
print(f"Relative rms resistance noise in band: {rms_fraction:.3e}")
print(f"Rms resistance noise: {rms_fraction*spreading_resistance:.3e} ohm")
print(f"Voltage across spreading region: {spreading_voltage * 1e3:.3f} mV")
print(f"Flicker voltage noise at 1 Hz: {flicker_voltage_noise:.3e} V^2/Hz")
print(f"Thermal voltage noise: {thermal_voltage_noise:.3e} V^2/Hz")
print(f"Flicker-thermal corner: {corner_frequency:.1f} Hz")
print(f"Half-noise radius: {half_noise_radius * radius * 1e9:.2f} nm")
print(f"Half-resistance radius: {half_resistance_radius*radius*1e9:.2f} nm")
print("NEGLECTED EFFECTS (noise factors multiply S_R/R^2)")
print(f"Return electrode radius: {return_radius * 1e9:.1f} nm")
print(f"Finite-return noise factor: {return_noise_factor:.3f}")
print(f"Free-electron mean free path: {mean_free_path * 1e9:.3f} nm")
print(f"Ballistic/spreading resistance: {ballistic_ratio:.4f}")
print(f"Ballistic noise factor: {ballistic_noise_factor:.3f}")
print(f"Correlated-noise factor, width = path: {correlation_factor:.3f}")
print(f"Flat-disc V_eff/a^3, edge cutoff = path: {disc_volume:.2f}")
print(f"Flat-disc noise factor: {disc_noise_factor:.2f}")
print(f"Electronic heat conductivity: {thermal_conductivity:.2f} W/(m K)")
print(f"Cell power: {cell_power * 1e6:.2f} microW")
print(f"Contact temperature rise, all power into TiN: {temperature_rise:.2f} K")
print(f"Local relative rms in cube of side path: {local_rms:.3e}")
print(f"Whole-cell resistance: {cell_resistance:.1f} ohm")
print(f"Weight of spreading noise in cell: {cell_noise_weight:.3e}")
print("checks complete")
```

Printed output:

```
TESTS
V_eff/a^3 by quadrature: 31.415927
10 pi: 31.415927
Network return radius b/a: 5.0
Network V_eff/a^3: 20.1319
Formula V_eff/a^3 at this b: 20.1126
Nonlinear error ratio on doubling change: 3.994
INPUTS (rough round TiN values)
Contact radius: 20.0 nm
Resistivity: 100.0 microohm cm
Carrier density: 5.00e+22 cm^-3
Hooge parameter: 1.0e-03
Temperature: 300.0 K
Read current: 50.0 microA
Whole-cell voltage: 0.10 V
Noise band: 0.1 to 10.0 Hz
RESULTS
Spreading resistance: 7.958 ohm
Effective volume: 2.5133e+05 nm^3
Effective volume: 2.5133e-16 cm^3
Carriers in effective volume: 1.257e+07
S_R/R^2 at 1 Hz: 7.958e-11 Hz^-1
Relative rms resistance noise in band: 1.914e-05
Rms resistance noise: 1.523e-04 ohm
Voltage across spreading region: 0.398 mV
Flicker voltage noise at 1 Hz: 1.260e-17 V^2/Hz
Thermal voltage noise: 1.318e-19 V^2/Hz
Flicker-thermal corner: 95.6 Hz
Half-noise radius: 22.97 nm
Half-resistance radius: 40.00 nm
NEGLECTED EFFECTS (noise factors multiply S_R/R^2)
Return electrode radius: 200.0 nm
Finite-return noise factor: 1.235
Free-electron mean free path: 0.936 nm
Ballistic/spreading resistance: 0.0624
Ballistic noise factor: 0.886
Correlated-noise factor, width = path: 0.901
Flat-disc V_eff/a^3, edge cutoff = path: 10.09
Flat-disc noise factor: 3.12
Electronic heat conductivity: 7.33 W/(m K)
Cell power: 5.00 microW
Contact temperature rise, all power into TiN: 5.43 K
Local relative rms in cube of side path: 1.059e-02
Whole-cell resistance: 2000.0 ohm
Weight of spreading noise in cell: 1.583e-05
checks complete
```
